# Fluorite structure factors and the 200 reflection of NiSi2 and CoSi2: test program

```python
# Result under test: for fluorite MSi2 (M on fcc sites, Si at +-(1/4,1/4,1/4)),
#   F(hkl) = 4 [f_M + 2 f_Si cos(pi (h+k+l)/2)] for unmixed indices, else 0.
# With f = Z (atomic number), F(200) = 0 for NiSi2 and -4 for CoSi2.
# Symbols: F structure factor per cubic cell (electrons), f scattering factor,
# a lattice parameter, q = 4 pi/a scattering vector of 200, B thermal parameter.
# Free-atom densities then test how far f = Z can be trusted at the 200 angle.
import itertools
import numpy as np
from scipy import constants as const
from pyscf import gto, scf, dft
from pyscf.data import elements

Z = {s: elements.charge(s) for s in ("Ni", "Co", "Si")}
lattice_nm = {"Ni": 0.541, "Co": 0.536}      # rough typical values
wavelength_nm = 0.154                        # rough, copper K-alpha

fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
metal_sites = fcc
silicon_sites = np.vstack([(fcc + .25) % 1, (fcc - .25) % 1])


def cell_sum(hkl, f_metal, f_silicon):
    """Structure factor from its definition, atom by atom."""
    phase_m = np.exp(2j * np.pi * (metal_sites @ np.array(hkl)))
    phase_s = np.exp(2j * np.pi * (silicon_sites @ np.array(hkl)))
    return f_metal * phase_m.sum() + f_silicon * phase_s.sum()


def derived_formula(hkl, f_metal, f_silicon):
    if len({n % 2 for n in hkl}) > 1:
        return 0.0
    return 4 * (f_metal + 2 * f_silicon * np.cos(np.pi * sum(hkl) / 2))


# Geometry: coordination numbers at the distance sqrt(3)/4 of the cell side
def neighbour_count(site, others):
    shifts = np.array(list(itertools.product((-1, 0, 1), repeat=3)))
    vectors = (others[:, None, :] + shifts[None, :, :]).reshape(-1, 3) - site
    distances = np.linalg.norm(vectors, axis=1)
    assert abs(distances.min() - np.sqrt(3) / 4) < 1e-12
    return int(np.sum(distances < np.sqrt(3) / 4 + 1e-6))


around_si = {neighbour_count(s, metal_sites) for s in silicon_sites}
around_m = {neighbour_count(s, silicon_sites) for s in metal_sites}
assert around_si == {4} and around_m == {8}

# General formula against the explicit sum, with arbitrary scattering factors
for hkl in itertools.product(range(-4, 5), repeat=3):
    assert abs(cell_sum(hkl, 3.7, 1.9) - derived_formula(hkl, 3.7, 1.9)) < 1e-11

# Atomic-number model
F200 = {m: cell_sum((2, 0, 0), Z[m], Z["Si"]).real for m in ("Ni", "Co")}
F220 = {m: cell_sum((2, 2, 0), Z[m], Z["Si"]).real for m in ("Ni", "Co")}
assert abs(F200["Ni"]) < 1e-10 and abs(F200["Co"] + 4) < 1e-10
zero_metals = [z for z in range(21, 31)
               if abs(cell_sum((2, 0, 0), z, Z["Si"])) < 1e-9]
assert zero_metals == [Z["Ni"]]

# Electrons in each (100) layer of the cell
layers = {}
for m in ("Ni", "Co"):
    layers[m] = [int(Z[m] * np.sum(np.isclose(metal_sites[:, 0], x))
                     + Z["Si"] * np.sum(np.isclose(silicon_sites[:, 0], x)))
                 for x in (0, .25, .5, .75)]
    alternating = sum(n * (-1) ** i for i, n in enumerate(layers[m]))
    assert abs(alternating - F200[m]) < 1e-9
assert len(set(layers["Ni"])) == 1 and len(set(layers["Co"])) == 2

# Scattering angle of 200 from elastic wavevectors, against Bragg's law
two_theta = {}
for m, a in lattice_nm.items():
    k, G = 2 * np.pi / wavelength_nm, 4 * np.pi / a
    k_in = np.array([-G / 2, np.sqrt(k**2 - G**2 / 4)])
    k_out = k_in + np.array([G, 0])
    two_theta[m] = np.degrees(np.arccos(k_in @ k_out / k**2))
    bragg = 2 * np.degrees(np.arcsin(wavelength_nm / a))
    assert abs(two_theta[m] - bragg) < 1e-8

# Free atoms with spherically averaged open shells: electrons in s, p, d
shell_electrons = {"Ni": (8, 12, 8), "Co": (8, 12, 7), "Si": (6, 8, 0)}


def spherical_atom(symbol, method):
    mol = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp",
                spin=Z[symbol] % 2, verbose=0)
    ao_l = []
    for b in range(mol.nbas):
        l = mol.bas_angular(b)
        ao_l += [l] * ((2 * l + 1) * mol.bas_nctr(b))
    ao_l = np.array(ao_l)

    def occupations(mo_energy=None, mo_coeff=None):
        weights = np.array([np.sum(mo_coeff[ao_l == l]**2, axis=0)
                            for l in range(ao_l.max() + 1)])
        mo_l = np.argmax(weights, axis=0)
        occ = np.zeros(len(mo_energy))
        for l, electrons in enumerate(shell_electrons[symbol]):
            members = np.where(mo_l == l)[0]
            members = members[np.argsort(mo_energy[members])]
            size, start, left = 2 * l + 1, 0, electrons
            while left > 0:
                put = min(left, 2 * size)
                occ[members[start:start + size]] = put / size
                left -= put
                start += size
        return occ

    if method == "HF":
        mf = scf.hf.RHF(mol)
    else:
        mf = dft.rks.RKS(mol)
        mf.xc = "pbe"
    mf.get_occ = occupations
    mf.conv_tol = 1e-8
    mf.max_cycle = 150
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1())
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = dft.numint.eval_ao(mol, grid.coords)
    rho = np.einsum("gi,ij,gj->g", ao, dm, ao, optimize=True)
    radius = np.linalg.norm(grid.coords, axis=1)

    def form_factor(q):                      # q in inverse bohr
        return float(np.sum(grid.weights * rho * np.sinc(q * radius / np.pi)))

    r2 = float(np.einsum("ij,ji->", mol.intor("int1e_r2"), dm))
    assert abs(form_factor(0.0) - Z[symbol]) < 2e-3
    small_q = 0.05
    drop = form_factor(0.0) - form_factor(small_q)
    assert abs(drop / (small_q**2 * r2 / 6) - 1) < 0.01
    return form_factor, r2


bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
f_atom, F_atom, mean_r2 = {}, {}, {}
for method in ("HF", "PBE"):
    atoms = {}
    for s in Z:
        atoms[s], mean_r2[method, s] = spherical_atom(s, method)
    for m, a in lattice_nm.items():
        q200 = 4 * np.pi / a * bohr_nm
        pair = atoms[m](q200), atoms["Si"](q200)
        f_atom[method, m] = pair
        F_atom[method, m] = cell_sum((2, 0, 0), *pair).real
    # Free-atom form factors without dispersion leave both lines present
    # and reverse the order that the Z model gives
    assert F_atom[method, "Ni"] > F_atom[method, "Co"] > 0
    # Silicon loses a larger fraction of its scattering power than the metal
    for m in lattice_nm:
        fm, fs = f_atom[method, m]
        assert fs / Z["Si"] < fm / Z[m]
        assert mean_r2[method, "Si"] / Z["Si"] > mean_r2[method, m] / Z[m]

# Thermal motion: factor from a Gaussian average of the phase
B_metal, B_silicon = 0.004, 0.006            # nm^2, rough


def thermal_factor(B, a):
    sigma = np.sqrt(B / (8 * np.pi**2))
    u = np.linspace(-9 * sigma, 9 * sigma, 4001)
    weight = np.exp(-u**2 / (2 * sigma**2))
    average = np.sum(weight * np.cos(4 * np.pi * u / a)) / np.sum(weight)
    assert abs(average - np.exp(-B / a**2)) < 1e-9
    return average


F_thermal = {}
for m, a in lattice_nm.items():
    fm, fs = f_atom["HF", m]
    F_thermal[m] = cell_sum((2, 0, 0), fm * thermal_factor(B_metal, a),
                            fs * thermal_factor(B_silicon, a)).real

# Dispersion f' + i f'' near copper K-alpha: rough input sizes in electrons
dispersion = {"Ni": -3.0 + 0.5j, "Co": -2.4 + 3.6j, "Si": 0.3 + 0.3j}
F_dispersion = {}
for m in lattice_nm:
    fm, fs = f_atom["HF", m]
    F_dispersion[m] = abs(cell_sum((2, 0, 0), fm + dispersion[m],
                                   fs + dispersion["Si"]))
assert F_dispersion["Co"] > F_dispersion["Ni"]

print("Atomic numbers: Ni %d, Co %d, Si %d" % (Z["Ni"], Z["Co"], Z["Si"]))
print("M neighbours of Si: %d; Si neighbours of M: %d"
      % (min(around_si), min(around_m)))
print("Z model, F in electrons, |F|^2 in electrons^2")
for hkl in ((1, 1, 1), (2, 0, 0), (2, 2, 0), (3, 1, 1), (2, 2, 2), (4, 0, 0)):
    values = []
    for m in ("Ni", "Co"):
        F = cell_sum(hkl, Z[m], Z["Si"]).real
        values += [round(F), round(F**2)]
    print("%d%d%d: NiSi2 F = %d, |F|^2 = %d; CoSi2 F = %d, |F|^2 = %d"
          % (*hkl, *values))
print("CoSi2 |F200|^2/|F220|^2, Z model: %.2e"
      % (F200["Co"]**2 / F220["Co"]**2))
print("Metal Z from 21 to 30 with F200 = 0:", zero_metals)
for m in ("Ni", "Co"):
    print(m + "Si2 electrons in successive (100) layers:", layers[m])
print("Wavelength (rough): %.3f nm; photon energy: %.2f keV"
      % (wavelength_nm, const.h * const.c / (wavelength_nm * 1e-9)
         / const.e / 1e3))
for m, a in lattice_nm.items():
    print("%sSi2: a (rough) = %.3f nm, q200 = %.2f nm^-1, 2theta = %.1f deg"
          % (m, a, 4 * np.pi / a, two_theta[m]))
for method in ("HF", "PBE"):
    print(method + " <r^2> per electron (nm^2): " + ", ".join(
        "%s %.5f" % (s, mean_r2[method, s] / Z[s] * bohr_nm**2) for s in Z))
    for m in lattice_nm:
        fm, fs = f_atom[method, m]
        print("%s %sSi2 at 200: f_M = %.2f, f_Si = %.2f, F = %.1f electrons"
              % (method, m, fm, fs, F_atom[method, m]))
        print("   f_M/Z_M = %.3f, f_Si/Z_Si = %.3f, |F|^2 = %.0f electrons^2"
              % (fm / Z[m], fs / Z["Si"], F_atom[method, m]**2))
print("Thermal B (rough): metal %.3f nm^2, Si %.3f nm^2"
      % (B_metal, B_silicon))
for m in lattice_nm:
    print("%sSi2 F200, HF atoms with thermal motion: %.1f electrons"
          % (m, F_thermal[m]))
print("Dispersion f'+if'' (rough, electrons): " + ", ".join(
    "%s %.1f%+.1fi" % (s, d.real, d.imag) for s, d in dispersion.items()))
for m in lattice_nm:
    print("%sSi2 |F200|, HF atoms with dispersion: %.0f electrons (rough)"
          % (m, F_dispersion[m]))
print("all tests passed")
```

Running it gives:

```
Atomic numbers: Ni 28, Co 27, Si 14
M neighbours of Si: 4; Si neighbours of M: 8
Z model, F in electrons, |F|^2 in electrons^2
111: NiSi2 F = 112, |F|^2 = 12544; CoSi2 F = 108, |F|^2 = 11664
200: NiSi2 F = 0, |F|^2 = 0; CoSi2 F = -4, |F|^2 = 16
220: NiSi2 F = 224, |F|^2 = 50176; CoSi2 F = 220, |F|^2 = 48400
311: NiSi2 F = 112, |F|^2 = 12544; CoSi2 F = 108, |F|^2 = 11664
222: NiSi2 F = 0, |F|^2 = 0; CoSi2 F = -4, |F|^2 = 16
400: NiSi2 F = 224, |F|^2 = 50176; CoSi2 F = 220, |F|^2 = 48400
CoSi2 |F200|^2/|F220|^2, Z model: 3.31e-04
Metal Z from 21 to 30 with F200 = 0: [28]
NiSi2 electrons in successive (100) layers: [56, 56, 56, 56]
CoSi2 electrons in successive (100) layers: [54, 56, 54, 56]
Wavelength (rough): 0.154 nm; photon energy: 8.05 keV
NiSi2: a (rough) = 0.541 nm, q200 = 23.23 nm^-1, 2theta = 33.1 deg
CoSi2: a (rough) = 0.536 nm, q200 = 23.44 nm^-1, 2theta = 33.4 deg
HF <r^2> per electron (nm^2): Ni 0.00377, Co 0.00407, Si 0.00713
HF NiSi2 at 200: f_M = 22.62, f_Si = 9.92, F = 11.2 electrons
   f_M/Z_M = 0.808, f_Si/Z_Si = 0.708, |F|^2 = 124 electrons^2
HF CoSi2 at 200: f_M = 21.46, f_Si = 9.88, F = 6.8 electrons
   f_M/Z_M = 0.795, f_Si/Z_Si = 0.706, |F|^2 = 46 electrons^2
PBE <r^2> per electron (nm^2): Ni 0.00359, Co 0.00387, Si 0.00643
PBE NiSi2 at 200: f_M = 22.61, f_Si = 9.99, F = 10.5 electrons
   f_M/Z_M = 0.808, f_Si/Z_Si = 0.714, |F|^2 = 111 electrons^2
PBE CoSi2 at 200: f_M = 21.49, f_Si = 9.95, F = 6.3 electrons
   f_M/Z_M = 0.796, f_Si/Z_Si = 0.711, |F|^2 = 40 electrons^2
Thermal B (rough): metal 0.004 nm^2, Si 0.006 nm^2
NiSi2 F200, HF atoms with thermal motion: 11.5 electrons
CoSi2 F200, HF atoms with thermal motion: 7.2 electrons
Dispersion f'+if'' (rough, electrons): Ni -3.0+0.5i, Co -2.4+3.6i, Si 0.3+0.3i
NiSi2 |F200|, HF atoms with dispersion: 3 electrons (rough)
CoSi2 |F200|, HF atoms with dispersion: 13 electrons (rough)
all tests passed
```
